# PNO truncation errors and factor-1.5 extrapolation for a water dimer: verification in Python

```python
"""PNO truncation error of local MP2 and its two-point extrapolation.

Result under test: with e_T = E_T - E_full, the estimate
    E_X + F (E_Y - E_X),  F = 1.5,  Y = X/10,
improves on E_Y if and only if 1/5 < e_Y/e_X < 1.
The truncated MP2 error is also a non-negative quadratic form in the
amplitude error and cannot rise when the PNO threshold is lowered.

K[i,j,a,b] = (ia|jb); T = doubles amplitudes; i,j = localized occupied
orbitals; a,b = canonical virtual orbitals; F_occ = occupied Fock matrix.
System: water dimer, frozen oxygen 1s, monomers in the full dimer basis.
Internal energies are in hartree; printed energies are in eV.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, mp, df, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
THRESHOLDS = (1e-5, 1e-6, 1e-7)
FACTOR = 1.5
AUX_BASIS = "cc-pvtz-jkfit"

R_OO, R_OH, ANGLE, TILT = 2.90, 0.96, 104.5, 55.0


def dimer_atoms():
    """Linear hydrogen bond along x; acceptor hydrogens point away."""
    theta, tilt = np.radians(ANGLE), np.radians(TILT)
    oxygen = np.array([R_OO, 0.0, 0.0])
    bisector = np.array([np.cos(tilt), -np.sin(tilt), 0.0])
    normal = np.array([0.0, 0.0, 1.0])
    along = R_OH * np.cos(theta / 2) * bisector
    across = R_OH * np.sin(theta / 2) * normal
    return [("O", (0.0, 0.0, 0.0)),
            ("H", (R_OH, 0.0, 0.0)),
            ("H", (R_OH * np.cos(theta), R_OH * np.sin(theta), 0.0)),
            ("O", tuple(oxygen)),
            ("H", tuple(oxygen + along + across)),
            ("H", tuple(oxygen + along - across))]


def make_molecule(basis, real_atoms):
    atoms = [(s if n in real_atoms else "ghost-" + s, xyz)
             for n, (s, xyz) in enumerate(dimer_atoms())]
    return gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)


def foster_boys(dipole):
    """Maximize the sum of squared orbital centroids by plane rotations."""
    n = dipole.shape[1]
    rotation = np.eye(n)
    for _ in range(1000):
        largest = 0.0
        for i in range(n):
            for j in range(i):
                d = dipole[:, i, i] - dipole[:, j, j]
                m = dipole[:, i, j]
                angle = 0.25 * np.arctan2(d @ m, d @ d / 4 - m @ m)
                largest = max(largest, abs(angle))
                g = np.eye(n)
                g[i, i] = g[j, j] = np.cos(angle)
                g[j, i], g[i, j] = np.sin(angle), -np.sin(angle)
                dipole = g.T @ dipole @ g
                rotation = rotation @ g
        if largest < 1e-7:
            break
    assert largest < 1e-4, "orbital localization did not converge"
    return rotation, np.einsum("xii->ix", dipole)


def swap(t):
    return t.transpose(0, 1, 3, 2)


def pair_energies(K, T):
    return np.einsum("ijab,ijab->ij", K, 2 * T - swap(T))


def canonical_amplitudes(K, e_occ, e_vir):
    gap = (e_vir[None, None, :, None] + e_vir[None, None, None, :]
           - e_occ[:, None, None, None] - e_occ[None, :, None, None])
    assert gap.min() > 0
    return -K / gap


def linear_part(T, F_occ, e_vir):
    """Action of the MP2 linear operator on amplitudes."""
    coupling = np.tensordot(F_occ, T, axes=1)
    return ((e_vir[:, None] + e_vir[None, :]) * T
            - coupling - coupling.transpose(1, 0, 3, 2))


def pair_density(T, diagonal_pair):
    contra = (4 * T - 2 * T.T) / (2 if diagonal_pair else 1)
    return contra @ T.T + contra.T @ T


class LocalMP2:
    def __init__(self, mol, cderi):
        mf = scf.RHF(mol).density_fit(auxbasis=AUX_BASIS)
        mf.with_df._cderi = cderi
        mf.conv_tol = 1e-10
        self.e_hf = mf.kernel()
        assert mf.converged
        ncore = int(np.sum(mol.atom_charges() == 8))
        nocc = mol.nelectron // 2
        c_occ = mf.mo_coeff[:, ncore:nocc]
        c_vir = mf.mo_coeff[:, nocc:]
        self.e_occ = mf.mo_energy[ncore:nocc]
        self.e_vir = mf.mo_energy[nocc:]
        no, nv = c_occ.shape[1], c_vir.shape[1]
        b = c_occ.T @ (lib.unpack_tril(cderi) @ c_vir)
        b = b.reshape(-1, no * nv)
        self.K_can = np.ascontiguousarray(
            (b.T @ b).reshape(no, nv, no, nv).transpose(0, 2, 1, 3))
        T_can = canonical_amplitudes(self.K_can, self.e_occ, self.e_vir)
        self.e_full = pair_energies(self.K_can, T_can).sum()
        dipole = c_occ.T @ mol.intor("int1e_r") @ c_occ
        U, self.centroids = foster_boys(dipole)
        self.F_occ = U.T @ np.diag(self.e_occ) @ U

        def localize(x):
            return np.ascontiguousarray(
                np.einsum("ijab,ik,jl->klab", x, U, U, optimize=True))

        self.K, self.T_full = localize(self.K_can), localize(T_can)
        # Rotated canonical amplitudes must solve the local equations.
        residual = self.K + linear_part(self.T_full, self.F_occ, self.e_vir)
        assert np.abs(residual).max() < 1e-9
        self.pairs_full = pair_energies(self.K, self.T_full)
        self.natural = []
        for i in range(no):
            for j in range(i, no):
                gap = (self.e_vir[:, None] + self.e_vir[None, :]
                       - self.F_occ[i, i] - self.F_occ[j, j])
                density = pair_density(-self.K[i, j] / gap, i == j)
                occupation, vectors = np.linalg.eigh(density)
                self.natural.append((i, j, occupation, vectors))

    def solve(self, threshold):
        """Solve the projected equations; return energy data and amplitudes."""
        spaces, count = [], 0
        for i, j, occupation, vectors in self.natural:
            Q = vectors[:, occupation > threshold]
            count += Q.shape[1]
            if Q.shape[1] == 0:
                continue
            e, W = np.linalg.eigh(Q.T @ (self.e_vir[:, None] * Q))
            gap = (e[:, None] + e[None, :]
                   - self.F_occ[i, i] - self.F_occ[j, j])
            spaces.append((i, j, Q @ W, gap))
        T = np.zeros_like(self.K)
        for _ in range(150):
            R = self.K + linear_part(T, self.F_occ, self.e_vir)
            largest = 0.0
            for i, j, Q, gap in spaces:
                r = Q.T @ R[i, j] @ Q
                largest = max(largest, np.abs(r).max())
                step = -Q @ (r / gap) @ Q.T
                T[i, j] += step
                if i != j:
                    T[j, i] += step.T
            if largest < 1e-9:
                break
        assert largest < 1e-9, "amplitude equations did not converge"
        return pair_energies(self.K, T), T, count / len(self.natural)


def extrapolate(e_x, e_y):
    return e_x + FACTOR * (e_y - e_x)


def improvement_expected(ratio):
    return 0.2 < ratio < 1.0


# Scan signed error ratios, avoiding the two equality points.
for ratio in np.linspace(-1.03, 1.97, 61):
    target, first_error = -2.0, 0.3
    second = target + ratio * first_error
    estimate = extrapolate(target + first_error, second)
    improved = abs(estimate - target) < abs(second - target)
    assert improved == improvement_expected(ratio)

# A power-law error with exponent log10(3) must be removed completely.
law = [-2.0 + 0.7 * t ** np.log10(3.0) for t in THRESHOLDS]
assert abs(extrapolate(law[0], law[1]) + 2.0) < 1e-12
assert abs(extrapolate(law[1], law[2]) + 2.0) < 1e-12

print(f"O-O {R_OO:.2f} angstrom; O-H {R_OH:.2f} angstrom")
print(f"H-O-H {ANGLE:.1f} degree; acceptor tilt {TILT:.1f} degree")
print(f"factor {FACTOR:.1f}; matching exponent {np.log10(3):.4f} (no unit)")

for basis in ("cc-pvdz", "cc-pvtz"):
    dimer_mol = make_molecule(basis, range(6))
    cderi = df.incore.cholesky_eri(dimer_mol, auxbasis=AUX_BASIS)
    dimer = LocalMP2(dimer_mol, cderi)
    donor = LocalMP2(make_molecule(basis, (0, 1, 2)), cderi)
    acceptor = LocalMP2(make_molecule(basis, (3, 4, 5)), cderi)
    systems = (dimer, donor, acceptor)

    oxygen = dimer_mol.atom_coords()[[0, 3]]
    distance = np.linalg.norm(
        dimer.centroids[:, None, :] - oxygen[None, :, :], axis=2)
    fragment = distance.argmin(axis=1)
    assert np.sum(fragment == 0) == np.sum(fragment == 1) == 4
    intermolecular = fragment[:, None] != fragment[None, :]

    print(f"[{basis}] basis functions {dimer_mol.nao}; "
          f"dimer virtuals {len(dimer.e_vir)}")
    if basis == "cc-pvdz":
        # Keeping every PNO must recover the canonical energy.
        complete, _, _ = dimer.solve(-1.0)
        assert abs(complete.sum() - dimer.e_full) < 1e-7
        # The summed pair density is the response to virtual energies.
        no = len(dimer.e_occ)
        density = sum(pair_density(dimer.T_full[i, j], i == j)
                      for i in range(no) for j in range(i, no))
        for a in (0, 5, 12):
            shifted = []
            for h in (1e-4, -1e-4):
                e_vir = dimer.e_vir.copy()
                e_vir[a] += h
                amplitudes = canonical_amplitudes(
                    dimer.K_can, dimer.e_occ, e_vir)
                shifted.append(pair_energies(dimer.K_can, amplitudes).sum())
            slope = (shifted[0] - shifted[1]) / 2e-4
            assert abs(slope - density[a, a]) < 1e-7
        # Conventional integrals measure the separate fitting error.
        conventional = scf.RHF(dimer_mol)
        conventional.conv_tol = 1e-10
        conventional.kernel()
        e_conventional = mp.MP2(conventional, frozen=2).kernel()[0]
        fitting_error = dimer.e_full - e_conventional
        assert abs(fitting_error) < 1e-3
        print(f"  density-fitting difference, dimer correlation "
              f"{fitting_error * EV:.6f} eV")

    hf_interaction = dimer.e_hf - donor.e_hf - acceptor.e_hf
    full_interaction = dimer.e_full - donor.e_full - acceptor.e_full
    print(f"  full-PNO dimer correlation {dimer.e_full * EV:.6f} eV")
    print(f"  interaction: HF {hf_interaction * EV:.6f}, "
          f"correlation {full_interaction * EV:.6f} eV")
    print(f"  full MP2 interaction "
          f"{(hf_interaction + full_interaction) * EV:.6f} eV = "
          f"{hf_interaction + full_interaction:.7f} hartree")

    totals, interactions = [], []
    previous = [np.inf] * 3
    for threshold in THRESHOLDS:
        energies, errors = [], []
        for n, system in enumerate(systems):
            pairs, T, mean_count = system.solve(threshold)
            energy = pairs.sum()
            error = energy - system.e_full
            delta = T - system.T_full
            quadratic = np.sum((2 * delta - swap(delta)) * linear_part(
                delta, system.F_occ, system.e_vir))
            assert abs(error - quadratic) < 1e-7
            assert -1e-8 < error <= previous[n] + 1e-8
            previous[n] = error
            energies.append(energy)
            errors.append(error)
            if n == 0:
                dimer_count = mean_count
                inter_error = np.sum(
                    (pairs - system.pairs_full)[intermolecular])
        totals.append(energies[0])
        interactions.append(energies[0] - energies[1] - energies[2])
        interaction_error = interactions[-1] - full_interaction
        print(f"  T={threshold:.0e}: PNOs/pair {dimer_count:.2f}; "
              f"recovered {100 * energies[0] / dimer.e_full:.4f} %")
        print(f"    errors/eV: dimer {errors[0] * EV:.6f}, "
              f"donor {errors[1] * EV:.6f}, acceptor {errors[2] * EV:.6f}")
        print(f"    errors/eV: interaction {interaction_error * EV:.6f}, "
              f"intermolecular pairs {inter_error * EV:.6f}")

    for name, values, target in (
            ("total", totals, dimer.e_full),
            ("interaction", interactions, full_interaction)):
        rho = (values[2] - values[1]) / (values[1] - values[0])
        print(f"  {name}: successive-change ratio {rho:.4f} (no unit)")
        for n, label in ((0, "5/6"), (1, "6/7")):
            first, second = values[n] - target, values[n + 1] - target
            ratio = second / first
            after = extrapolate(values[n], values[n + 1]) - target
            assert (abs(after) < abs(second)) == improvement_expected(ratio)
            print(f"    {label}: r {ratio:.4f}, ideal F "
                  f"{1 / (1 - ratio):.4f}; error/eV "
                  f"{second * EV:.6f} -> {after * EV:.6f}")

print("tests ok")
```

Running it gives:

```
O-O 2.90 angstrom; O-H 0.96 angstrom
H-O-H 104.5 degree; acceptor tilt 55.0 degree
factor 1.5; matching exponent 0.4771 (no unit)
[cc-pvdz] basis functions 48; dimer virtuals 38
  density-fitting difference, dimer correlation 0.001901 eV
  full-PNO dimer correlation -11.051906 eV
  interaction: HF -0.156576, correlation -0.010825 eV
  full MP2 interaction -0.167401 eV = -0.0061519 hartree
  T=1e-05: PNOs/pair 7.08; recovered 99.1837 %
    errors/eV: dimer 0.090212, donor 0.032248, acceptor 0.033512
    errors/eV: interaction 0.024453, intermolecular pairs 0.022251
  T=1e-06: PNOs/pair 11.86; recovered 99.8946 %
    errors/eV: dimer 0.011652, donor 0.003526, acceptor 0.003823
    errors/eV: interaction 0.004303, intermolecular pairs 0.004091
  T=1e-07: PNOs/pair 16.53; recovered 99.9838 %
    errors/eV: dimer 0.001791, donor 0.000422, acceptor 0.000509
    errors/eV: interaction 0.000859, intermolecular pairs 0.000792
  total: successive-change ratio 0.1255 (no unit)
    5/6: r 0.1292, ideal F 1.1483; error/eV 0.011652 -> -0.027628
    6/7: r 0.1537, ideal F 1.1816; error/eV 0.001791 -> -0.003140
  interaction: successive-change ratio 0.1709 (no unit)
    5/6: r 0.1760, ideal F 1.2135; error/eV 0.004303 -> -0.005772
    6/7: r 0.1996, ideal F 1.2493; error/eV 0.000859 -> -0.000863
[cc-pvtz] basis functions 116; dimer virtuals 106
  full-PNO dimer correlation -14.318611 eV
  interaction: HF -0.150371, correlation -0.038150 eV
  full MP2 interaction -0.188521 eV = -0.0069280 hartree
  T=1e-05: PNOs/pair 11.86; recovered 98.2007 %
    errors/eV: dimer 0.257640, donor 0.110955, acceptor 0.113974
    errors/eV: interaction 0.032711, intermolecular pairs 0.033175
  T=1e-06: PNOs/pair 21.64; recovered 99.7331 %
    errors/eV: dimer 0.038215, donor 0.014701, acceptor 0.015178
    errors/eV: interaction 0.008336, intermolecular pairs 0.008329
  T=1e-07: PNOs/pair 32.64; recovered 99.9632 %
    errors/eV: dimer 0.005268, donor 0.001286, acceptor 0.001699
    errors/eV: interaction 0.002283, intermolecular pairs 0.002180
  total: successive-change ratio 0.1501 (no unit)
    5/6: r 0.1483, ideal F 1.1742; error/eV 0.038215 -> -0.071498
    6/7: r 0.1379, ideal F 1.1599; error/eV 0.005268 -> -0.011205
  interaction: successive-change ratio 0.2483 (no unit)
    5/6: r 0.2548, ideal F 1.3420; error/eV 0.008336 -> -0.003852
    6/7: r 0.2739, ideal F 1.3772; error/eV 0.002283 -> -0.000743
tests ok
```
